# Two Holes in a Filled One-Dimensional Hubbard Band: verification in Python

```python
# Result under test: two opposite-spin holes in a filled 1D Hubbard band have,
# at total momentum K = 0, one bound state at E = sqrt(U^2 + 16 t^2).
# Energy zero: centre of the continuum of two far-separated holes.
# t: hopping (eV), U: on-site repulsion (eV), K: pair momentum times spacing,
# z: decay factor of the pair amplitude per site of hole separation,
# Z: probability that both holes are on the same site.
from itertools import combinations
import numpy as np
from scipy import constants
from scipy.special import ellipk

t = 0.5
U = 3.0
L = 20


def spin_sector(electrons):
    """Configurations, hopping and translation for one spin, with signs."""
    configs = list(combinations(range(L), electrons))
    index = {c: n for n, c in enumerate(configs)}
    hop = np.zeros((len(configs), len(configs)))
    shift = np.zeros_like(hop)
    for col, config in enumerate(configs):
        for position, site in enumerate(config):
            rest = config[:position] + config[position + 1:]
            for target in ((site + 1) % L, (site - 1) % L):
                if target in config:
                    continue
                passed = sum(s < target for s in rest)
                new = tuple(sorted(rest + (target,)))
                hop[index[new], col] -= t * (-1) ** (position + passed)
        moved = [(s + 1) % L for s in config]
        swaps = sum(a > b for a, b in combinations(moved, 2))
        shift[index[tuple(sorted(moved))], col] = (-1) ** swaps
    return configs, hop, shift


def electron_hamiltonian(up, down):
    double = [len(set(a) & set(b)) for a in up[0] for b in down[0]]
    return (np.kron(up[1], np.eye(len(down[0])))
            + np.kron(np.eye(len(up[0])), down[1])
            + U * np.diag(np.array(double, dtype=float)))


def relative_ring(size, onsite, neighbour=0.0, second_hop=0.0):
    """K = 0 Hamiltonian in the separation of the two holes."""
    one_step = np.roll(np.eye(size), 1, axis=0)
    two_step = one_step @ one_step
    h = 2 * t * (one_step + one_step.T)
    h += 2 * second_hop * (two_step + two_step.T)
    h[0, 0] += onsite
    h[1, 1] += neighbour
    h[-1, -1] += neighbour
    return h


# Derived formulas
E_bound = np.sqrt(U**2 + 16 * t**2)
z = (E_bound - U) / (4 * t)
Z = U / E_bound
mean_Z = 2 / np.pi * ellipk(-16 * t**2 / U**2)
centroid = U / mean_Z

# Energy zero from the filled band and from one-hole states
filled = spin_sector(L)
one_less = spin_sector(L - 1)
E_full = electron_hamiltonian(filled, filled)[0, 0]
one_hole = np.linalg.eigvalsh(electron_hamiltonian(one_less, filled)) - E_full
hole_centre = one_hole.mean()
momenta = 2 * np.pi * np.arange(L) / L
assert np.allclose(one_hole, np.sort(-U + 2 * t * np.cos(momenta)), atol=1e-9)

# Two-hole states from the electron Hamiltonian
values, vectors = np.linalg.eigh(electron_hamiltonian(one_less, one_less))
values = values - E_full - 2 * hole_centre
top = vectors[:, -1]
assert abs(values[-1] - E_bound) < 1e-8
translation = top @ np.kron(one_less[2], one_less[2]) @ top
assert abs(translation - 1) < 1e-8  # total momentum zero

# Whole pair band, and its separation from the continuum
pair_band = np.sort(np.sqrt(U**2 + 16 * t**2 * np.cos(momenta / 2)**2))
assert np.allclose(values[-L:], pair_band, atol=1e-8)
assert values[-L - 1] < 4 * t < values[-L]

# Hole separation in the bound state
missing = [(set(range(L)) - set(c)).pop() for c in one_less[0]]
distance = np.array([(a - b) % L for a in missing for b in missing])
probability = np.array([np.sum(top[distance == r]**2) for r in range(L)])
assert abs(probability[0] - Z) < 1e-8
for r in range(1, 5):
    assert abs(probability[r] - Z * z**(2 * r)) < 1e-8

# Local spectrum: both holes created on one site
start = int(np.flatnonzero(distance == 0)[0])
local_weight = vectors[start, :]**2
pair_weight = local_weight[-L:].sum()
pair_centre = local_weight[-L:] @ values[-L:] / pair_weight
assert abs(pair_weight - mean_Z) < 1e-8
assert abs(pair_centre - centroid) < 1e-8

# Exactly one bound state for weak, strong and attractive interaction
size = 400
weak_U = 0.4
for strength in (weak_U, U, 10.0):
    levels = np.linalg.eigvalsh(relative_ring(size, strength))
    assert np.sum(np.abs(levels) > 4 * t + 1e-9) == 1
    assert abs(levels[-1] - np.sqrt(strength**2 + 16 * t**2)) < 1e-9
    if strength == weak_U:
        weak_level = levels[-1]
    levels = np.linalg.eigvalsh(relative_ring(size, -strength))
    assert np.sum(np.abs(levels) > 4 * t + 1e-9) == 1
    assert abs(levels[0] + np.sqrt(strength**2 + 16 * t**2)) < 1e-9

# Small-U law: the relative error must fall as U^2
edge_errors = []
for strength in (0.2, 0.1):
    level = np.linalg.eigvalsh(relative_ring(size, strength))[-1]
    edge_errors.append(abs((level - 4 * t) / (strength**2 / (8 * t)) - 1))
assert edge_errors[1] < 1e-3
assert 3.5 < edge_errors[0] / edge_errors[1] < 4.5

# Slope with U from finite differences of numerical levels
step = 1e-3
slope = (np.linalg.eigvalsh(relative_ring(size, U + step))[-1]
         - np.linalg.eigvalsh(relative_ring(size, U - step))[-1]) / (2 * step)
assert abs(slope - Z) < 1e-6

# Neglected effects, each with an assumed round strength
J = 0.5
V = 0.3
t2 = 0.05
dU = 0.3
two_orbital = np.kron(np.eye(2), relative_ring(size, U))
two_orbital[0, size] = two_orbital[size, 0] = J
split = np.linalg.eigvalsh(two_orbital)[-2:]
assert np.allclose(split, np.sqrt((U + np.array([-J, J]))**2 + 16 * t**2),
                   atol=1e-9)
shift_V = np.linalg.eigvalsh(relative_ring(size, U, V))[-1] - E_bound
shift_t2 = np.linalg.eigvalsh(relative_ring(size, U, 0, t2))[-1] - E_bound
shift_U = np.linalg.eigvalsh(relative_ring(size, U + dU))[-1] - E_bound
temperature = 300.0
depth = 1.0
kT = constants.k * temperature / constants.e
thermal_holes = 1 / (np.exp(depth / kT) + 1)

print(f"hopping t = {t:.3f} eV")
print(f"on-site repulsion U = {U:.3f} eV")
print(f"one-hole band width 4t = {4*t:.3f} eV")
print(f"sites in the electron calculation = {L}")
print(f"filled-band energy = {E_full:.3f} eV")
print(f"one-hole centre minus filled energy = {hole_centre:.3f} eV")
print(f"two-hole centre minus filled energy = {2*hole_centre:.3f} eV")
print(f"K=0 continuum edges = {-4*t:.3f} and {4*t:.3f} eV")
print(f"bound energy, formula = {E_bound:.6f} eV")
print(f"bound energy, diagonalization = {values[-1]:.6f} eV")
print(f"bound energy, converted = {E_bound*constants.e:.4e} J")
print(f"height above continuum edge = {E_bound-4*t:.4f} eV")
print(f"decay factor z = {z:.5f} (no unit)")
print(f"same-site probability Z = {probability[0]:.5f} (no unit)")
print(f"neighbour probability, both sides = "
      f"{probability[1]+probability[-1]:.5f} (no unit)")
print(f"numerical slope dE/dU = {slope:.5f} (no unit)")
print(f"pair-band lower edge = {values[-L]:.4f} eV")
print(f"pair-band width = {values[-1]-values[-L]:.4f} eV")
print(f"local weight in pair band = {pair_weight:.5f} (no unit)")
print(f"centroid of pair feature = {pair_centre:.4f} eV")
print(f"K=0 energy minus centroid = {E_bound-pair_centre:.4f} eV")
print(f"weak repulsion tested = {weak_U:.3f} eV")
print(f"bound energy at weak repulsion = {weak_level:.5f} eV")
print(f"its height above the edge = {weak_level-4*t:.5f} eV")
print(f"small-U estimate of that height = {weak_U**2/(8*t):.5f} eV")
print(f"assumed pair exchange J = {J:.3f} eV")
print(f"two-orbital levels = {split[0]:.4f} and {split[1]:.4f} eV")
print(f"two-orbital shifts = {split[0]-E_bound:+.4f} and "
      f"{split[1]-E_bound:+.4f} eV")
print(f"assumed neighbour repulsion V = {V:.3f} eV")
print(f"shift from V relative to two-hole centre = {shift_V:+.4f} eV")
print(f"assumed second-neighbour hopping = {t2:.3f} eV")
print(f"shift from second-neighbour hopping = {shift_t2:+.4f} eV")
print(f"assumed error of screened U = {dU:.3f} eV")
print(f"shift from that error relative to two-hole centre = {shift_U:+.4f} eV")
print(f"temperature = {temperature:.0f} K")
print(f"assumed depth of band top below Fermi level = {depth:.3f} eV")
print(f"thermal hole occupation at band top = {thermal_holes:.2e} (no unit)")
print("done: every assertion held")
```

Running it gives:

```
hopping t = 0.500 eV
on-site repulsion U = 3.000 eV
one-hole band width 4t = 2.000 eV
sites in the electron calculation = 20
filled-band energy = 60.000 eV
one-hole centre minus filled energy = -3.000 eV
two-hole centre minus filled energy = -6.000 eV
K=0 continuum edges = -2.000 and 2.000 eV
bound energy, formula = 3.605551 eV
bound energy, diagonalization = 3.605551 eV
bound energy, converted = 5.7767e-19 J
height above continuum edge = 1.6056 eV
decay factor z = 0.30278 (no unit)
same-site probability Z = 0.83205 (no unit)
neighbour probability, both sides = 0.15255 (no unit)
numerical slope dE/dU = 0.83205 (no unit)
pair-band lower edge = 3.0000 eV
pair-band width = 0.6056 eV
local weight in pair band = 0.91024 (no unit)
centroid of pair feature = 3.2958 eV
K=0 energy minus centroid = 0.3097 eV
weak repulsion tested = 0.400 eV
bound energy at weak repulsion = 2.03961 eV
its height above the edge = 0.03961 eV
small-U estimate of that height = 0.04000 eV
assumed pair exchange J = 0.500 eV
two-orbital levels = 3.2016 and 4.0311 eV
two-orbital shifts = -0.4040 and +0.4256 eV
assumed neighbour repulsion V = 0.300 eV
shift from V relative to two-hole centre = +0.0488 eV
assumed second-neighbour hopping = 0.050 eV
shift from second-neighbour hopping = +0.0563 eV
assumed error of screened U = 0.300 eV
shift from that error relative to two-hole centre = +0.2532 eV
temperature = 300 K
assumed depth of band top below Fermi level = 1.000 eV
thermal hole occupation at band top = 1.59e-17 (no unit)
done: every assertion held
```
